# Gate bias for temperature-independent saturation current in a square-law MOSFET: verification in Python

```python
"""Zero-temperature-coefficient bias of a square-law MOSFET.
Result under test: if mobility = MU0*(T0/T)**2 and threshold = VT0-ALPHA*(T-T0),
the saturation current is independent of T only at V* = VT0 + ALPHA*T0, where
I* = W/(2L)*MU0*COX*(ALPHA*T0)**2.  COX: oxide capacitance per area;
W, L: channel width and length; VD: drain voltage; T: temperature.
All internal quantities are SI; voltages are in volts."""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

T0, TLOW, THIGH = 300.0, 250.0, 400.0
W = L = 10e-6
TOX, KAPPA = 10e-9, 3.9
MU0, VT0, ALPHA, VD = 500e-4, 0.35, 1.0e-3, 1.0
COX = KAPPA * sc.epsilon_0 / TOX
KB = sc.k / sc.e                       # volts per kelvin


def threshold(T):
    return VT0 - ALPHA * (T - T0)


def mobility(T, m=2.0):
    return MU0 * (T0 / T)**m


def channel_current(vg, T, m=2.0, vd=VD):
    """Gradual-channel current by quadrature of the mobile charge."""
    drive = vg - threshold(T)
    if drive <= 0:
        return 0.0
    charge = quad(lambda v: COX * (drive - v), 0, min(drive, vd))[0]
    return W / L * mobility(T, m) * charge


VSTAR = VT0 + ALPHA * T0
ISTAR = W / (2 * L) * MU0 * COX * (ALPHA * T0)**2
temps = np.linspace(TLOW, THIGH, 31)

# Symbolic stationary gate voltages
t, t0, a, v0, k, vg = sp.symbols("t t0 a v0 k vg", positive=True)
current = k * (t0 / t)**2 * (vg - v0 + a * (t - t0))**2
roots = {sp.expand(r) for r in sp.solve(sp.diff(current, t), vg)}
assert roots == {sp.expand(v0 - a * (t - t0)), sp.expand(v0 + a * t0)}

# Crossing of integrated currents for several pairs of temperatures
crossings = []
for ta, tb in [(250, 300), (300, 400), (250, 400), (340, 360)]:
    crossings.append(brentq(
        lambda v: channel_current(v, ta) - channel_current(v, tb),
        threshold(min(ta, tb)) + 1e-3, 0.95, xtol=1e-13))
assert np.allclose(crossings, VSTAR, atol=1e-9)
at_star = np.array([channel_current(VSTAR, T) for T in temps])
assert np.allclose(at_star, ISTAR, rtol=1e-10, atol=0)

# Root of the current is linear in 1/T; temperature coefficient off the bias
for bias in (VSTAR - 0.1, VSTAR + 0.1):
    for T in temps:
        line = np.sqrt(W * MU0 * COX / (2 * L)) * T0 * (
            ALPHA + (bias - VSTAR) / T)
        assert np.isclose(np.sqrt(channel_current(bias, T)), line, rtol=1e-10)


def log_slope(bias, T, m=2.0, h=0.05):
    return (np.log(channel_current(bias, T + h, m))
            - np.log(channel_current(bias, T - h, m))) / (2 * h)


def coefficient(bias, T):
    return -2 * (bias - VSTAR) / (T * (bias - threshold(T)))


for bias in (VSTAR - 0.1, VSTAR + 0.01, VSTAR + 0.1):
    assert np.isclose(log_slope(bias, T0), coefficient(bias, T0), rtol=1e-5)

# Other mobility exponents: stationary bias, curvature and power law
for m in (1.5, 2.4):
    for T in (260.0, 300.0, 390.0):
        found = brentq(lambda v: log_slope(v, T, m),
                       threshold(T) + 0.1, 0.95)
        assert np.isclose(found, threshold(T) + 2 * ALPHA * T / m, atol=1e-6)
        logs = [np.log(channel_current(found, T + d, m)) for d in (-1, 0, 1)]
        second = logs[0] - 2 * logs[1] + logs[2]
        assert np.isclose(second, m * (2 - m) / (2 * T**2), rtol=2e-3)
    ratio = channel_current(VSTAR, THIGH, m) / channel_current(VSTAR, TLOW, m)
    assert np.isclose(ratio, (THIGH / TLOW)**(2 - m), rtol=1e-9)
M_ALT = 1.5
ratio_alt = (channel_current(VSTAR, THIGH, M_ALT)
             / channel_current(VSTAR, TLOW, M_ALT))
v_alt = [threshold(T) + 2 * ALPHA * T / M_ALT for T in (TLOW, THIGH)]
v_equal = brentq(lambda v: channel_current(v, TLOW, M_ALT)
                 - channel_current(v, THIGH, M_ALT), 0.45, 0.95)
i_equal = np.array([channel_current(v_equal, T, M_ALT) for T in temps])
spread_equal = i_equal.max() / i_equal.min() - 1

# Small drain voltage: saturation is lost and so is the constancy
VD_SMALL = 0.1
ratio_triode = (channel_current(VSTAR, THIGH, vd=VD_SMALL)
                / channel_current(VSTAR, TLOW, vd=VD_SMALL))
assert abs(ratio_triode - 1) > 0.1

# Same current evaluated in atomic units
pc = sc.physical_constants
bohr = pc["Bohr radius"][0]
hartree_ev = pc["Hartree energy in eV"][0]
mu_au = MU0 / (sc.e * bohr**2 / sc.hbar)
istar_au = (W / (2 * L) * mu_au * KAPPA / (4 * np.pi * TOX / bohr)
            * (ALPHA * T0 / hartree_ev)**2)
assert np.isclose(istar_au * pc["atomic unit of current"][0], ISTAR, rtol=1e-7)

# Rough silicon depletion model, n+ polysilicon gate, p-type body
NA, EPS_SI = 1e23, 11.7 * sc.epsilon_0


def gap(T):
    return 1.170 - 4.73e-4 * T**2 / (T + 636)


def fermi_potential(T):
    states = 2 * (sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5
    ni = states * (1.08 * 0.81)**0.75 * np.exp(-gap(T) / (2 * KB * T))
    return KB * T * np.log(NA / ni)


def depletion_voltage(T):
    return np.sqrt(4 * EPS_SI * sc.e * NA * fermi_potential(T)) / COX


def silicon_threshold(T):
    return fermi_potential(T) - gap(T) / 2 + depletion_voltage(T)


def body_factor(T):
    return 1 + depletion_voltage(T) / (4 * fermi_potential(T))


si_slope = (silicon_threshold(T0 + 1) - silicon_threshold(T0 - 1)) / 2
assert abs(-si_slope / ALPHA - 1) < 0.15
assert abs(silicon_threshold(T0) - VT0) < 0.04
bend = {T: silicon_threshold(T) - silicon_threshold(T0) - si_slope * (T - T0)
        for T in (TLOW, THIGH)}
bend_effect = {T: (1 - bend[T] / (ALPHA * T))**2 - 1 for T in bend}
n_body = body_factor(T0)

# Drift plus diffusion: integrate the charge law along the channel
diffusive = []
for T in (TLOW, T0, THIGH):
    vth = KB * T
    source = (VSTAR - threshold(T)) / (n_body * vth)

    def charge(x):
        return lambertw(2 * np.exp(source - x)).real / 2

    area = quad(charge, 0, VD / vth, epsabs=1e-11, epsrel=1e-10, limit=200)[0]
    qs = charge(0.0)
    assert np.isclose(area, qs**2 + qs, rtol=1e-7)
    diffusive.append(W / L * mobility(T) * 2 * n_body * COX * vth**2 * area)
assert np.allclose(diffusive, diffusive[0], rtol=1e-7, atol=0)
diffusion_ratio = diffusive[1] / (ISTAR / n_body)

# Other neglected effects, with rough typical coefficients;
# the drift velocity is taken as mu*E/(1 + mu*E/VSAT)
VSAT, THETA, LAMBDA = 1e5, 0.1, 0.02


def velocity_factor(T):
    drive = ALPHA * T
    field_term = mobility(T) / (VSAT * L)
    best = minimize_scalar(
        lambda v: -(drive * v - v**2 / 2) / (1 + field_term * v),
        bounds=(0, drive), method="bounded", options={"xatol": 1e-10})
    return -best.fun / (drive**2 / 2)


vertical_drift = (1 + THETA * ALPHA * TLOW) / (1 + THETA * ALPHA * THIGH) - 1
length_drift = ((1 + LAMBDA * (VD - ALPHA * THIGH))
                / (1 + LAMBDA * (VD - ALPHA * TLOW)) - 1)
sheet = COX * ALPHA * T0 / sc.e
dos_2d = 2 * 0.19 * sc.m_e / (np.pi * sc.hbar**2)
filling = sheet / (dos_2d * sc.k * T0)
v_oxide = depletion_voltage(T0) + ALPHA * T0
BARRIER, M_OX = 3.1, 0.42
wkb = 2 * quad(lambda x: np.sqrt(2 * M_OX * sc.m_e * sc.e
                                 * (BARRIER - v_oxide * x / TOX)) / sc.hbar,
               0, TOX, epsabs=1e-8)[0]
assert v_oxide < BARRIER and wkb > 50

print(f"Oxide thickness: {TOX*1e9:.1f} nm; relative permittivity: {KAPPA}")
print(f"Channel width, length: {W*1e9:.0f}, {L*1e9:.0f} nm")
print(f"Mobility at {T0:.0f} K: {MU0*1e4:.0f} cm2/Vs")
print(f"Threshold at {T0:.0f} K: {VT0:.3f} V; fall: {ALPHA*1e3:.2f} mV/K")
print(f"Drain voltage: {VD:.2f} V; range: {TLOW:.0f} to {THIGH:.0f} K")
print(f"Oxide capacitance: {COX*1e2:.4f} uF/cm2")
print(f"V* from formula: {VSTAR:.6f} V")
print("Crossings for pairs 250/300, 300/400, 250/400, 340/360 K:",
      " ".join(f"{x:.6f}" for x in crossings), "V")
print(f"I* from formula: {ISTAR*1e6:.4f} uA = {istar_au:.4e} atomic units")
print(f"Relative spread of integrated current at V*: "
      f"{np.ptp(at_star)/ISTAR:.1e}")
for T in (TLOW, T0, THIGH):
    print(f"T={T:.0f} K: mobility {mobility(T)*1e4:.2f} cm2/Vs, "
          f"threshold {threshold(T):.3f} V, overdrive {VSTAR-threshold(T):.3f} V")
for bias in (VSTAR - 0.1, VSTAR, VSTAR + 0.1):
    row = [channel_current(bias, T) * 1e6 for T in (TLOW, T0, THIGH)]
    print(f"Gate {bias:.3f} V, current at 250, 300, 400 K:",
          " ".join(f"{x:.4f}" for x in row), "uA")
print(f"Coefficient at 300 K for bias 10 mV above V*: "
      f"{coefficient(VSTAR+0.01,T0)*100:.4f} %/K")
print(f"Drain at {VD_SMALL:.1f} V, gate V*: I(400 K)/I(250 K) = "
      f"{ratio_triode:.4f}")
print(f"Exponent {M_ALT}: I(400 K)/I(250 K) at V* = {ratio_alt:.4f}")
print(f"Exponent {M_ALT}: stationary gate voltage at 250, 400 K: "
      f"{v_alt[0]:.4f}, {v_alt[1]:.4f} V")
print(f"Exponent {M_ALT}: bias with equal end currents {v_equal:.4f} V, "
      f"spread {spread_equal*100:.2f} %")
print(f"Silicon model doping: {NA*1e-6:.1e} cm-3")
print(f"Silicon model threshold at 300 K: {silicon_threshold(T0):.4f} V; "
      f"slope {si_slope*1e3:.3f} mV/K")
for T in (TLOW, THIGH):
    print(f"Threshold bend at {T:.0f} K: {bend[T]*1e3:.2f} mV; "
          f"current change {bend_effect[T]*100:.2f} %")
print("Body factor n at 250, 300, 400 K:",
      " ".join(f"{body_factor(T):.4f}" for T in (TLOW, T0, THIGH)))
print(f"Current change from factor 1/n at 300 K: {(1/n_body-1)*100:.2f} %")
print(f"Drift of factor 1/n, 250 to 400 K: "
      f"{(body_factor(TLOW)/body_factor(THIGH)-1)*100:.2f} %")
print(f"Source argument alpha*e/(n*kB): {ALPHA/(n_body*KB):.4f}")
print(f"Current with diffusion / square law with same n: {diffusion_ratio:.4f}")
print("Current with diffusion at 250, 300, 400 K:",
      " ".join(f"{x*1e6:.4f}" for x in diffusive), "uA")
print(f"Rough saturation velocity: {VSAT*100:.1e} cm/s")
print("Velocity-saturation current change at 250, 400 K:",
      " ".join(f"{(velocity_factor(T)-1)*100:.2f}" for T in (TLOW, THIGH)), "%")
print(f"Rough vertical-field coefficient: {THETA} 1/V; "
      f"drift 250 to 400 K: {vertical_drift*100:.2f} %")
print(f"Rough channel-length coefficient: {LAMBDA} 1/V; "
      f"drift 250 to 400 K: {length_drift*100:.2f} %")
print(f"Square-law source electron density at 300 K: {sheet*1e-4:.3e} cm-2")
print(f"Sheet density / (lowest-subband state density * kB*T): {filling:.3f}")
print(f"Square-law oxide voltage at 300 K: {v_oxide:.3f} V; "
      f"field: {v_oxide/TOX*1e-8:.3f} MV/cm")
print(f"Oxide barrier {BARRIER} eV, mass {M_OX} m_e: "
      f"tunnelling exponent {wkb:.1f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Oxide thickness: 10.0 nm; relative permittivity: 3.9
Channel width, length: 10000, 10000 nm
Mobility at 300 K: 500 cm2/Vs
Threshold at 300 K: 0.350 V; fall: 1.00 mV/K
Drain voltage: 1.00 V; range: 250 to 400 K
Oxide capacitance: 0.3453 uF/cm2
V* from formula: 0.650000 V
Crossings for pairs 250/300, 300/400, 250/400, 340/360 K: 0.650000 0.650000 0.650000 0.650000 V
I* from formula: 7.7695 uA = 1.1730e-03 atomic units
Relative spread of integrated current at V*: 8.7e-16
T=250 K: mobility 720.00 cm2/Vs, threshold 0.400 V, overdrive 0.250 V
T=300 K: mobility 500.00 cm2/Vs, threshold 0.350 V, overdrive 0.300 V
T=400 K: mobility 281.25 cm2/Vs, threshold 0.250 V, overdrive 0.400 V
Gate 0.550 V, current at 250, 300, 400 K: 2.7970 3.4531 4.3704 uA
Gate 0.650 V, current at 250, 300, 400 K: 7.7695 7.7695 7.7695 uA
Gate 0.750 V, current at 250, 300, 400 K: 15.2283 13.8125 12.1399 uA
Coefficient at 300 K for bias 10 mV above V*: -0.0215 %/K
Drain at 0.1 V, gate V*: I(400 K)/I(250 K) = 0.6836
Exponent 1.5: I(400 K)/I(250 K) at V* = 1.2649
Exponent 1.5: stationary gate voltage at 250, 400 K: 0.7333, 0.7833 V
Exponent 1.5: bias with equal end currents 0.7549 V, spread 1.04 %
Silicon model doping: 1.0e+17 cm-3
Silicon model threshold at 300 K: 0.3445 V; slope -1.013 mV/K
Threshold bend at 250 K: -1.48 mV; current change 1.19 %
Threshold bend at 400 K: -5.80 mV; current change 2.92 %
Body factor n at 250, 300, 400 K: 1.2758 1.2872 1.3169
Current change from factor 1/n at 300 K: -22.31 %
Drift of factor 1/n, 250 to 400 K: -3.11 %
Source argument alpha*e/(n*kB): 9.0156
Current with diffusion / square law with same n: 0.9128
Current with diffusion at 250, 300, 400 K: 5.5097 5.5097 5.5097 uA
Rough saturation velocity: 1.0e+07 cm/s
Velocity-saturation current change at 250, 400 K: -1.76 -1.11 %
Rough vertical-field coefficient: 0.1 1/V; drift 250 to 400 K: -1.44 %
Rough channel-length coefficient: 0.02 1/V; drift 250 to 400 K: -0.30 %
Square-law source electron density at 300 K: 6.466e+11 cm-2
Sheet density / (lowest-subband state density * kB*T): 0.158
Square-law oxide voltage at 300 K: 0.785 V; field: 0.785 MV/cm
Oxide barrier 3.1 eV, mass 0.42 m_e: tunnelling exponent 109.2
ALL CHECKS PASSED
```
